# Savage-Dickey Bayes factor for a two-sigma composition offset in TaN

## Problem

A tantalum nitride film is meant to contain equal numbers of nitrogen and tantalum atoms, so its nominal nitrogen fraction N/(N+Ta) is 50.0 at.%. A measurement gives 51.0 at.%. Its error is Gaussian with known standard deviation $\sigma=0.50$ at.%. Let $\delta$ be the true offset from the nominal fraction and $d=1.00$ at.% the measured offset. Two models are compared:

- $M_0$: the offset is zero, $\delta=0$.
- $M_1$: the offset is unknown, with a Gaussian prior of mean zero and standard deviation $\tau=5.0$ at.%.

The Bayes factor in favour of zero offset is

$$
B_{01}=\frac{p(d|M_0)}{p(d|M_1)} .
$$

(a) Estimate $B_{01}$ by scaling. (b) Derive it exactly with the Savage-Dickey ratio, and show that it is near 1.4. (c) Explain the difference between the two values, and find how the verdict depends on the prior width and on effects that the model leaves out.

Two dimensionless numbers fix the problem:

$$
z=\frac{d}{\sigma}=2,\qquad k=\frac{\tau}{\sigma}=10 .
$$

The reading is thus a "two-sigma" one, measured by its own error, and the prior is "ten times wider" than the error in standard deviation, not in variance.

## First estimate by scaling

The Savage-Dickey ratio, proved in the next section, says that $B_{01}$ is the posterior density at $\delta=0$ divided by the prior density there, both taken within $M_1$. If the density at zero has risen after the measurement, the data favour zero.

The prior density at its centre is of order $1/\tau$. Since the prior is nearly flat over the few $\sigma$ around the reading, the posterior is nearly a Gaussian of width $\sigma$ centred on $d$. Its peak is of order $1/\sigma$, and at zero it has fallen from the peak by the factor $e^{-z^2/2}$. Both Gaussians carry the same prefactor $1/\sqrt{2\pi}$, which cancels, so

$$
B_{01}\approx\frac{e^{-z^2/2}/\sigma}{1/\tau}=k\,e^{-z^2/2}=10\,e^{-2}=1.35 .
$$

Two effects nearly balance. The measurement concentrates the probability about tenfold, so the peak of the posterior is about ten times as high as that of the prior. But zero lies two widths from the peak, which costs a factor of about seven.

## Exact solution

**The Savage-Dickey identity.** Within $M_1$, Bayes' theorem for the density of $\delta$ reads

$$
p(\delta|d,M_1)=\frac{p(d|\delta,M_1)\,p(\delta|M_1)}{p(d|M_1)} .
$$

Set $\delta=0$ and divide by the prior density at that point:

$$
\frac{p(\delta=0|d,M_1)}{p(\delta=0|M_1)}=\frac{p(d|\delta=0,M_1)}{p(d|M_1)} .
$$

The two models describe the measurement in the same way, so $M_1$ with $\delta$ set to zero predicts the same readings as $M_0$: $p(d|\delta=0,M_1)=p(d|M_0)$. The right side is therefore $B_{01}$, and

$$
B_{01}=\frac{p(\delta=0|d,M_1)}{p(\delta=0|M_1)} .
$$

If there are further unknowns $\eta$, such as a calibration error, the same argument needs

$$
\int p(d|\delta=0,\eta)\,p(\eta|M_0)\,d\eta
=\int p(d|\delta=0,\eta)\,p(\eta|\delta=0,M_1)\,d\eta .
$$

It is sufficient that $p(\eta|M_0)=p(\eta|\delta=0,M_1)$. This holds when $\eta$ has the same prior in both models and is independent of $\delta$ in $M_1$.

**The posterior.** The product of likelihood and prior has the exponent

$$
-\frac{(d-\delta)^2}{2\sigma^2}-\frac{\delta^2}{2\tau^2}
=-\frac12\left[\delta^2\left(\frac1{\sigma^2}+\frac1{\tau^2}\right)-\frac{2\delta d}{\sigma^2}+\frac{d^2}{\sigma^2}\right].
$$

Define $v$ and $m$ by

$$
\frac1v=\frac1{\sigma^2}+\frac1{\tau^2},\qquad m=\frac{v\,d}{\sigma^2}.
$$

The terms that contain $\delta$ are then $-(\delta^2-2m\delta)/2v=-(\delta-m)^2/2v+m^2/2v$. What does not depend on $\delta$ is absorbed by normalization. The posterior is a Gaussian with

$$
v=\frac{\sigma^2\tau^2}{\sigma^2+\tau^2},\qquad
m=\frac{\tau^2}{\sigma^2+\tau^2}\,d .
$$

For the film, $m=(25/25.25)\times1.00=0.990$ at.% and $\sqrt v=0.498$ at.%. The prior pulls the reading towards zero by one per cent.

**The ratio at zero.** The two densities are

$$
p(0|M_1)=\frac1{\sqrt{2\pi}\,\tau},\qquad
p(0|d,M_1)=\frac1{\sqrt{2\pi v}}\,e^{-m^2/2v},
$$

and their ratio is $(\tau/\sqrt v)\,e^{-m^2/2v}$. From the definitions of $v$ and $m$,

$$
\frac{\tau^2}{v}=\frac{\sigma^2+\tau^2}{\sigma^2}=1+k^2,
\qquad
\frac{m^2}{v}=\frac{v\,d^2}{\sigma^4}=\frac{d^2}{\sigma^2}\,\frac{\tau^2}{\sigma^2+\tau^2}=\frac{z^2k^2}{1+k^2}.
$$

Hence

$$
\boxed{B_{01}=\sqrt{1+k^2}\;\exp\left[-\frac{z^2}{2}\,\frac{k^2}{1+k^2}\right]}
$$

With $z=2$ and $k=10$,

$$
B_{01}=\sqrt{101}\;e^{-200/101}=10.05\times0.1380=1.387 .
$$

The densities themselves show the same thing. The prior density at zero is 0.0798 per at.%, and the posterior density there is 0.1107 per at.%. The measurement has raised the density at zero by the factor 1.39, although it has moved the peak away from zero.

**A second route.** Under $M_1$ the reading is the sum of two independent Gaussian variables, the true offset and the error. It is therefore Gaussian with mean zero and variance $\sigma^2+\tau^2$. The Bayes factor is the ratio of the two predicted densities at $d$:

$$
B_{01}=\frac{\sigma^{-1}e^{-d^2/2\sigma^2}}{(\sigma^2+\tau^2)^{-1/2}e^{-d^2/2(\sigma^2+\tau^2)}}
=\sqrt{1+k^2}\,\exp\left[-\frac{z^2}{2}\left(1-\frac1{1+k^2}\right)\right],
$$

which is the boxed formula, since $1-1/(1+k^2)=k^2/(1+k^2)$. For the film, $M_0$ predicts the density 0.1080 per at.% at the reading. Numerical integration of likelihood times prior gives 0.0778 per at.% for $M_1$, and the ratio is again 1.39. A reading of 1.00 at.% is uncomfortable for $M_0$, but $M_1$ has spread its predictions over so many other readings that it gave this one even less density.

**A simulation of the identity.** Ten million offsets were drawn from the prior, and a Gaussian error was added to each. Only the cases whose reading fell within 0.05 at.% of $d$ were kept; their offsets are approximately a sample of the posterior. The share with $|\delta|<0.1$ at.%, divided by the same share before selection, came out as 1.45. This is a coarse test, with an allowed deviation of 12% from the formula, because few kept offsets lie near zero and the windows have finite width. Counting how often each model produces a reading in the window gives a sharper value, 1.388, with a counting noise of about 0.006; the finite window raises its expected value to 1.394.

## Comparison of the two results

The estimate, 1.353, lies 2.4% below the exact value. The logarithm of their ratio shows why:

$$
\ln\frac{B_{01}}{k\,e^{-z^2/2}}
=\frac12\ln\left(1+\frac1{k^2}\right)+\frac{z^2}{2(1+k^2)}
\approx\frac{1+z^2}{2k^2}.
$$

The last form holds for $k\gg1$. The first term arises because the posterior is slightly narrower than $\sigma$, which raises its peak. The second combines this narrowing with the pull of the mean towards zero. For $z=2$ and $k=10$ the sum is $5/200=0.025$, as found.

The estimate needs a prior that is wide compared with both the error and the reading, $k^2\gg1+z^2$. It fails for a narrow prior: as $k\to0$ it tends to zero, whereas the exact factor tends to one. In that limit $M_1$ becomes the same model as $M_0$, and no reading can tell them apart.

## What the number means

If the models are given equal probabilities beforehand, the probability of zero offset afterwards is

$$
P(M_0|d)=\frac{B_{01}}{1+B_{01}}=\frac{1.387}{2.387}=0.58 .
$$

The reading has barely changed the odds. It would be wrong to report it as proof that the film is on target, and equally wrong to report it as proof of an offset.

The usual two-sided p-value for the same reading is 0.046. It is the probability, if $M_0$ holds, of a reading at least two standard deviations from zero on either side. It refers to no alternative and is not the probability of $M_0$. The Bayes factor compares the densities that two stated models give to the reading obtained, so the two numbers need not agree.

Nor is there a conflict with the posterior $0.99\pm0.50$ at.%. That interval answers how large the offset is, given that $M_1$ holds. The Bayes factor asks whether the extra freedom of $M_1$ was needed.

**Break-even reading.** At fixed $k$, setting $\ln B_{01}=0$ gives

$$
z^2=\left(1+\frac1{k^2}\right)\ln(1+k^2).
$$

For $k=10$ this is $1.01\times4.615=4.66$, or $|z|=2.16$. The reading at $z=2$ lies just inside the region that favours zero offset. At the other end, a reading of exactly zero gives $B_{01}=\sqrt{1+k^2}=10.05$, the largest support for $M_0$ that one reading can give at this prior width.

**Dependence on the prior width.** Now hold $z$ fixed and vary $k$. With $u=1+k^2$,

$$
\ln B_{01}=\frac12\ln u-\frac{z^2}{2}\left(1-\frac1u\right),\qquad
\frac{d\ln B_{01}}{du}=\frac{u-z^2}{2u^2}.
$$

For $|z|>1$ the factor falls from one as $u$ grows from 1 to $z^2$, and rises afterwards. The minimum is at $k^2=z^2-1$, where

$$
B_{01}^{\min}=|z|\,e^{-(z^2-1)/2}.
$$

For $z=2$ this is $2e^{-3/2}=0.446$, at $k=1.73$. Within this family of priors, a two-sigma reading can thus favour an offset by at most a factor of $1/0.446=2.24$. For $|z|\le1$ the derivative is positive for all $k>0$, and zero offset is favoured at every prior width.

At fixed $z=2$ the numbers are:

| $k$ | $B_{01}$ |
|---|---|
| 1.73 | 0.446 |
| 5 | 0.745 |
| 10 | 1.39 |
| 20 | 2.72 |
| 100 | 13.5 |

The verdict changes sides at $k=7.03$, which is a prior width of 3.52 at.% for this film. If "ten times wider" had meant the variance, $k$ would be $\sqrt{10}=3.16$, below this value, and the reading would favour an offset. For large $k$ the formula grows in proportion to $k$, so a wide prior is not a neutral choice: for an unbounded quantity it can make $B_{01}$ as large as one likes. A composition is bounded, and this caps the growth. At $k=100$ the width is $\tau=50$ at.%, and about a third of the Gaussian prior lies outside 0 to 100 at.%, so the last row of the table describes the formula and not a film. A prior flat over the whole range 0 to 100 at.% gives $B_{01}=0.1080\times100=10.8$, and one flat between Ta$_2$N and Ta$_3$N$_5$ gives $0.1080\times29.2=3.15$. The width has to express which offsets are plausible for the deposition process, and it should be fixed before the reading is seen.

## The real film and the neglected effects

The parameters are illustrative values for a sputtered film. The nitrogen content of such a film depends on the nitrogen flow during deposition, and a spread of 5 at.% stands for a process not yet tuned. The error of 0.5 at.% is likewise assumed, and may be optimistic for nitrogen, a light element measured beside a very heavy one. In ion backscattering from a film on silicon, for instance, the nitrogen signal lies on the background from the substrate, which must be subtracted. The reading corresponds to an atomic ratio N/Ta of 1.041. The model also assumes that the error is purely random, centred on zero and of known size, which need not hold. The following cases keep the reading and the prior width fixed and relax one assumption at a time.

**Bias.** Suppose the background subtraction leaves an error of 0.20 at.%. If the reading is too high by this amount, the corrected offset is 0.80 at.%, so $z=1.6$ and $B_{01}=2.83$. If it is too low, the offset is 1.20 at.%, so $z=2.4$ and $B_{01}=0.58$. A bias smaller than half the stated error is enough to reverse the preference. Of the numerical cases in this section, only this one does so.

**Calibration uncertainty.** Let the calibration add an unknown Gaussian error of standard deviation 0.30 at.%, not already contained in $\sigma$, with the same prior in both models. The condition for the Savage-Dickey ratio is met. The variances add, so the total error is $\sqrt{0.50^2+0.30^2}=0.583$ at.%. Then $z=1.715$, and the boxed formula with the total error gives $B_{01}=2.02$. The same offset is now less surprising under $M_0$.

**Error estimated from few readings.** Suppose $d$ is the mean of $n=10$ readings, and that 0.50 at.% is its standard error $\hat\sigma$ estimated from their scatter. The standard deviation $s$ of a single reading is then unknown. Give it the prior $1/s$ in both models; its undetermined constant cancels in the ratio. The sum of squared deviations of the readings from $\delta$ is $Q=n(n-1)\hat\sigma^2+n(d-\delta)^2$, and

$$
\int_0^\infty\frac{ds}{s}\,s^{-n}e^{-Q/2s^2}\propto Q^{-n/2}
\propto\left[1+\frac{(d-\delta)^2}{(n-1)\hat\sigma^2}\right]^{-n/2},
$$

where the first step uses the substitution $s=\sqrt Q\,r$. This is a Student likelihood with nine degrees of freedom. At $\delta=0$ it stands at $(1+4/9)^{-5}=0.159$ of its peak, where the Gaussian stands at 0.135. The larger area under the Student curve takes back a small part of this gain. Numerical integration over the prior gives $B_{01}=1.59$.

**Limits on the composition.** A Gaussian prior also admits compositions far from TaN. Cut it off at those of Ta$_2$N (33.3 at.%) and Ta$_3$N$_5$ (62.5 at.%). The prior mass inside is 0.9934, so renormalization raises the prior density at zero by $1/0.9934$. The posterior lies more than twenty of its standard deviations inside both limits and is practically unchanged. The factor becomes $1.387\times0.9934=1.378$, a negligible change at this prior width; for a prior as wide as the allowed range the cut matters.

**A target of finite width.** A real film can hardly be expected to have an offset of exactly zero. Let $M_0$ allow a small Gaussian spread $\varepsilon$ about the target. Its predicted variance becomes $\sigma^2+\varepsilon^2$, and to first order in $\varepsilon^2/\sigma^2$

$$
\Delta\ln B_{01}=-\frac{\varepsilon^2}{2\sigma^2}+\frac{z^2}{2}\,\frac{\varepsilon^2}{\sigma^2}
=\frac{z^2-1}{2}\,\frac{\varepsilon^2}{\sigma^2}.
$$

For $z=2$ this is $1.5\,\varepsilon^2/\sigma^2$. The sharp hypothesis is a good stand-in for "on target" as long as $\varepsilon\ll\sigma$ and $|z^2-1|\,\varepsilon^2/2\sigma^2\ll1$; the further the reading lies from zero, the smaller the tolerated spread must be.

The value 1.39 thus follows from the stated model, but for a real film not even its first digit is secure. The calibration case raises it to 2.02, and the bias cases move it between 0.58 and 2.83. A useful report of such a measurement gives the reading, its full error and the prior width together with the Bayes factor. The values used here are listed in the numerical output below.

## Computed results

```
nominal nitrogen fraction: 50.0 at.%
measured nitrogen fraction: 51.0 at.%
measured N/Ta atomic ratio: 1.041
offset d: 1.00 at.%
measurement error sigma: 0.50 at.%
prior width tau: 5.00 at.%
z = d/sigma: 2.00 (no unit)
k = tau/sigma: 10.00 (no unit)
posterior mean: 0.9901 at.%
posterior standard deviation: 0.4975 at.%
prior density at zero: 0.07979 per at.%
posterior density at zero: 0.11069 per at.%
evidence of M0: 0.10798 per at.%
evidence of M1, integrated: 0.07784 per at.%
width factor sqrt(1+k^2): 10.0499 (no unit)
misfit factor: 0.13804 (no unit)
Bayes factor B01: 1.3873 (no unit)
inverse factor B10: 0.7208 (no unit)
wide-prior approximation: 1.3534 (no unit)
P(M0|d) for even prior odds: 0.5811 (no unit)
two-sided p-value: 0.0455 (no unit)
simulated evidence ratio: 1.388 (no unit)
simulated Savage-Dickey ratio: 1.45 (no unit)
break-even |z| at this k: 2.159 (no unit)
break-even k at this z: 7.031 (no unit)
break-even prior width: 3.52 at.%
k of smallest B01: 1.732 (no unit)
smallest B01 over k: 0.4463 (no unit)
B01 for k = 5: 0.745 (no unit)
B01 for k = 20: 2.724 (no unit)
B01 for k = 100: 13.537 (no unit)
calibration uncertainty: 0.30 at.%
total error with calibration: 0.583 at.%
z with total error: 1.715 (no unit)
B01 with calibration: 2.023 (no unit)
size of possible bias: 0.20 at.%
B01 if reading is too high by it: 2.830 (no unit)
B01 if reading is too low by it: 0.580 (no unit)
number of readings, unknown scatter: 10 (count)
B01 with Student likelihood: 1.588 (no unit)
lower composition limit, Ta2N: 33.33 at.%
upper composition limit, Ta3N5: 62.50 at.%
prior mass inside the limits: 0.99336 (no unit)
B01 with limited prior: 1.3781 (no unit)
```
